# Driving Term and Symmetric Collision Operator of the Linearized Boltzmann Equation

**Q:** You want to linearize the Boltzmann equation about a local equilibrium. But a Fermi function with position-dependent parameters does not solve that equation. What is the expansion about?

**A:** It is about a state that collisions leave alone and streaming does not. Take electrons of charge $q=-e$ in one band $\varepsilon(\mathbf k)$, with velocity $\mathbf v=\nabla_k\varepsilon/\hbar$, no magnetic field, and a steady state. The occupation $f(\mathbf r,\mathbf k)$ obeys

$$\mathbf v\cdot\nabla_r f+\frac{q\mathbf E}{\hbar}\cdot\nabla_k f=C[f],\qquad \mathbf E=-\nabla\phi .$$

Local equilibrium is

$$f_0=\frac{1}{e^{(\varepsilon-\mu(\mathbf r))/kT(\mathbf r)}+1}.$$

Here $\varepsilon$ is the band energy without $q\phi$. Write $\beta=1/kT$ and

$$w=-\frac{\partial f_0}{\partial\varepsilon}=\beta f_0(1-f_0),\qquad f=f_0+w\Phi .$$

The unknown $\Phi$ is an energy: to first order, it is a shift of the chemical potential that depends on $\mathbf k$.

Count $\nabla\mu$, $\nabla\phi$ and $\nabla T$ as first order, and their derivatives as second order. If $C[f_0]=0$, which I still owe you, then $\delta f=w\Phi$ is first order. Its streaming terms carry one more gradient or one more field, so they are second order. To first order, the left side acts on $f_0$ alone.

**Q:** Then the driving force must contain $\nabla\mu$ and $\mathbf E$ separately. They enter through different derivatives.

**A:** They do, but they combine. Let $x=(\varepsilon-\mu)/kT$ and $f_0=F(x)$, so that $w=-F'(x)/kT$. At fixed $\mathbf k$,

$$\nabla_r x=-\frac{\nabla\mu}{kT}-\frac{\varepsilon-\mu}{kT^2}\nabla T ,$$

$$\nabla_r f_0=F'\,\nabla_r x=w\left[\nabla\mu+\frac{\varepsilon-\mu}{T}\nabla T\right].$$

At fixed $\mathbf r$, the chain rule gives $\nabla_k f_0=-w\hbar\mathbf v$. The force term is therefore

$$\frac{q\mathbf E}{\hbar}\cdot(-w\hbar\mathbf v)=-w\,\mathbf v\cdot q\mathbf E=w\,\mathbf v\cdot q\nabla\phi .$$

With the electrochemical potential $\bar\mu=\mu+q\phi$, the sum is

$$\mathbf v\cdot\nabla_r f_0+\frac{q\mathbf E}{\hbar}\cdot\nabla_k f_0=w\,\mathbf v\cdot\left[\nabla\bar\mu+\frac{\varepsilon-\mu}{T}\nabla T\right]\equiv -X .$$

So the driving term is

$$X=w\,\mathbf v\cdot\left[-\nabla\bar\mu-\frac{\varepsilon-\mu}{T}\nabla T\right].$$

The factor $w$ confines the drive to a few $kT$ around $\mu$. The thermal part changes sign at $\varepsilon=\mu$: states above $\mu$ are driven toward the cold side, and states below it toward the hot side.

**Q:** A junction in equilibrium has a large built-in field. Your order counting called every field small.

**A:** The expression for $X$ does not use that counting; it is the full streaming of $f_0$. In a junction at equilibrium $\bar\mu$ and $T$ are uniform, so $X=0$ however large $\mathbf E$ is. A numerical test confirms this by differentiating $f_0$ along a trajectory. The counting matters for $\delta f$. If the built-in field is strong and a small current is driven through the junction, the streaming of $\delta f$ must be kept on the left, with the same $X$ as its source.

**Q:** Now the collisions. Why should $C[f_0]$ vanish?

**A:** Because of detailed balance, which has conditions. Let $W_{kk'}$ be the rate from $k$ to $k'$, with

$$C_k=\sum_{k'}\left[W_{k'k}f_{k'}(1-f_k)-W_{kk'}f_k(1-f_{k'})\right].$$

Sums run over the states of one spin. Suppose the electrons couple to a bath, for instance phonons, through operators $B_{k'k}$ that accompany the transfer $k\to k'$. The bath has levels $E_m$ with probabilities $p_m\propto e^{-\beta E_m}$. The golden rule gives

$$W_{kk'}=\frac{2\pi}{\hbar}\sum_{mn}p_m|\langle n|B_{k'k}|m\rangle|^2\,\delta(E_n+\varepsilon_{k'}-E_m-\varepsilon_k).$$

The reverse rate $W_{k'k}$ has $p_n|\langle m|B_{kk'}|n\rangle|^2$ and the same delta function. Since the Hamiltonian is Hermitian, $B_{kk'}=B_{k'k}^\dagger$, and the squared moduli agree. Energy conservation gives

$$p_m=p_n e^{\beta(E_n-E_m)}=p_n e^{\beta(\varepsilon_k-\varepsilon_{k'})}.$$

This factor does not depend on the bath levels, so it comes out of the sum:

$$W_{kk'}e^{-\beta\varepsilon_k}=W_{k'k}e^{-\beta\varepsilon_{k'}} .$$

Static impurities are the case without bath transitions: then $\varepsilon_k=\varepsilon_{k'}$ and $W_{kk'}=W_{k'k}$. Multiplying by $e^{\beta\mu}$ shows that

$$Q_{kk'}=W_{kk'}e^{-\beta(\varepsilon_k-\mu)}$$

is symmetric. Since $f_0/(1-f_0)=e^{-\beta(\varepsilon-\mu)}$, so is

$$P_{kk'}=f_{0k}(1-f_{0k'})W_{kk'}=(1-f_{0k})(1-f_{0k'})Q_{kk'} .$$

$P_{kk'}$ is the equilibrium flow from $k$ to $k'$. Its symmetry says that each flow is cancelled by its reverse, hence $C[f_0]=0$.

**Q:** What if the phonons are not at the electron temperature?

**A:** Then the expansion point is wrong. In the model described below, a bath at 330 K with electrons at 300 K gives a largest $|C[f_0]|$ of 2.3% of the largest outflow from a state. There is then a collision term without any gradient. The derivation needs a bath in equilibrium at the local $T$, which also excludes phonons dragged along by the current.

**Q:** Linearizing $C$ should produce a clutter of blocking factors. Where does the symmetry come from?

**A:** From a good choice of variable. Define $\chi_k$, without approximation, by

$$\frac{f_k}{1-f_k}=e^{-\beta(\varepsilon_k-\mu-\chi_k)} .$$

This is a Fermi function with $\mu$ replaced by $\mu+\chi_k$, so $f-f_0=w\chi+O(\chi^2)$, and $\chi=\Phi$ to first order. Take $(1-f_k)(1-f_{k'})$ out of one pair of collision terms:

$$\begin{aligned}
&W_{k'k}f_{k'}(1-f_k)-W_{kk'}f_k(1-f_{k'})\\
&=(1-f_k)(1-f_{k'})\left[W_{k'k}\frac{f_{k'}}{1-f_{k'}}-W_{kk'}\frac{f_k}{1-f_k}\right]\\
&=(1-f_k)(1-f_{k'})\,Q_{kk'}\left[e^{\beta\chi_{k'}}-e^{\beta\chi_k}\right].
\end{aligned}$$

The bracket is already first order, equal to $\beta(\Phi_{k'}-\Phi_k)$, so the prefactor may be taken at equilibrium, where it is $P_{kk'}$. Therefore

$$C=-L\Phi,\qquad (L\Phi)_k=\beta\sum_{k'}P_{kk'}(\Phi_k-\Phi_{k'}).$$

The Boltzmann equation $-X=-L\Phi$ becomes

$$L\Phi=X .$$

For symmetry, take any real $\Psi$ and $\Phi$, with $\langle\Psi,\Phi\rangle=\sum_k\Psi_k\Phi_k$:

$$\langle\Psi,L\Phi\rangle=\beta\sum_{kk'}P_{kk'}\Psi_k(\Phi_k-\Phi_{k'}).$$

Exchanging the labels and using $P_{kk'}=P_{k'k}$ gives the same number as $\beta\sum P_{kk'}\Psi_{k'}(\Phi_{k'}-\Phi_k)$. Half the sum of the two forms is

$$\langle\Psi,L\Phi\rangle=\frac{\beta}{2}\sum_{kk'}P_{kk'}(\Psi_k-\Psi_{k'})(\Phi_k-\Phi_{k'}).$$

This does not change when $\Psi$ and $\Phi$ are swapped, so $L$ is symmetric. With $\Psi=\Phi$ it is a sum of nonnegative terms, so $L$ is positive semidefinite.

**Q:** If I differentiate $C$ with respect to $f$ numerically, I get a matrix that is not symmetric.

**A:** You get the operator that acts on $\delta f$. Since $\Phi=\delta f/w$, it is $-Lw^{-1}$, where $w$ is a diagonal matrix. In the model below, the norm of its antisymmetric difference $A-A^{\mathsf T}$ is 6.6% of the norm of $A$. Multiplying its columns by $-w$ gives $L$, whose asymmetry is at rounding level.

The physical content is the same, because

$$Lw^{-1}=w^{1/2}\left(w^{-1/2}Lw^{-1/2}\right)w^{-1/2}.$$

This is a similarity transformation of a symmetric, positive semidefinite matrix. A uniform disturbance obeying $\partial_t\delta f=-Lw^{-1}\delta f$ is thus a sum of modes with real, nonnegative decay rates: no mode oscillates or grows. In a single state $\delta f$ can still grow while electrons are redistributed, but the sum $\sum_k\delta f_k^2/w_k$ cannot, because its time derivative is $-2\langle\Phi,L\Phi\rangle\le0$.

**Q:** Semidefinite means that $L$ may not be invertible. How can you solve $L\Phi=X$?

**A:** $\langle\Phi,L\Phi\rangle=0$ requires $\Phi_k=\Phi_{k'}$ wherever $P_{kk'}>0$. If collisions link all states, the null vectors are the constants, which express conservation of particle number. A symmetric $L$ then permits a solution if $\sum_kX_k=0$. Both parts of $X$ are gradients in $\mathbf k$:

$$w\mathbf v=-\frac1\hbar\nabla_kf_0,\qquad w\mathbf v(\varepsilon-\mu)=\frac1\hbar\nabla_kG(\varepsilon),$$

with $dG/d\varepsilon=w(\varepsilon-\mu)$. A gradient of a periodic function integrates to zero over the Brillouin zone, so the condition holds. The free constant in $\Phi$ is a shift of $\mu$, fixed by requiring that $f_0$ carry the actual density.

With elastic scattering alone, each energy shell is conserved, and any function of energy is a null vector. If scattering links the whole shell, solvability requires $\sum_k\mathbf v\,\delta(\varepsilon_k-E)=0$. This holds too, being the sum of $\nabla_k\theta(\varepsilon_k-E)/\hbar$, with $\theta$ the unit step.

**Q:** You have treated one electron changing state at a time. Do collisions between electrons spoil the result?

**A:** No, for golden-rule rates. For spinless electrons, let $u$ be the rate of $1,2\to3,4$, unchanged under $1\leftrightarrow2$, $3\leftrightarrow4$ and exchange of the two pairs. Then

$$C_1=\frac12\sum_{234}u\left[f_3f_4(1-f_1)(1-f_2)-f_1f_2(1-f_3)(1-f_4)\right],$$

where the half corrects for counting each final pair twice. Take out all four factors $1-f$. Since $\varepsilon_1+\varepsilon_2=\varepsilon_3+\varepsilon_4$, the equilibrium exponentials of the two pairs are equal, and the rest is proportional to $e^{\beta(\chi_3+\chi_4)}-e^{\beta(\chi_1+\chi_2)}$. To first order,

$$(L\Phi)_1=\frac\beta2\sum_{234}P\,\Delta\Phi,\qquad \Delta\Phi=\Phi_1+\Phi_2-\Phi_3-\Phi_4,$$

with $P=u f_{01}f_{02}(1-f_{03})(1-f_{04})$. In $\langle\Psi,L\Phi\rangle$ the factor $\Psi_1$ may be replaced by $\Psi_2$, or by $-\Psi_3$ or $-\Psi_4$, because exchanging the pairs reverses $\Delta\Phi$. The average of the four forms is

$$\langle\Psi,L\Phi\rangle=\frac\beta8\sum_{1234}P\,\Delta\Psi\,\Delta\Phi ,$$

which is again symmetric and nonnegative for $\Psi=\Phi$. Constants and $\Phi=\varepsilon$ are null vectors. Crystal momentum gives $\Delta\mathbf k=0$ in normal collisions but a reciprocal lattice vector in umklapp collisions, so umklapp removes it from the null space. An explicit sum on a $6\times6$ lattice confirms these statements.

**Q:** Is there any scattering for which the symmetry fails?

**A:** Skew scattering from static impurities, which can appear beyond the lowest-order golden rule: $W_{kk'}\ne W_{k'k}$ at equal energy. Independent electrons in a static potential have a one-particle density matrix that evolves linearly, so the collision term is linear in $f$, without blocking factors:

$$C_k=\sum_{k'}(W_{k'k}f_{k'}-W_{kk'}f_k).$$

For symmetric $W$ this agrees with the earlier form, because $f_{k'}(1-f_k)-f_k(1-f_{k'})=f_{k'}-f_k$. What survives is unitarity: the rows and the columns of $|S_{kk'}|^2$ both sum to one. After removal of the common diagonal element, $\sum_{k'}W_{kk'}=\sum_{k'}W_{k'k}$. This gives $C[f_0]=0$, and on one shell, where $w$ is constant,

$$\begin{aligned}
\langle\Phi,L\Phi\rangle&=w\sum_{kk'}W_{kk'}(\Phi_k^2-\Phi_k\Phi_{k'})\\
&=\frac w2\sum_{kk'}W_{kk'}(\Phi_k-\Phi_{k'})^2\ge0 .
\end{aligned}$$

The second line replaces half of $\sum W_{kk'}\Phi_k^2$ by half of $\sum W_{kk'}\Phi_{k'}^2$, which the equal sums allow. Positivity survives and symmetry does not.

**Q:** What does the positive quantity $\langle\Phi,L\Phi\rangle$ measure?

**A:** Dissipation. Return to the thermal bath. The electron entropy is $-k\sum[f\ln f+(1-f)\ln(1-f)]$, so collisions change it at the rate

$$k\sum_k\ln\frac{1-f_k}{f_k}\,C_k=\frac1T\sum_k(\varepsilon_k-\mu-\chi_k)C_k .$$

The $\mu$ term vanishes because collisions conserve number. The $\varepsilon$ term is the energy taken from the bath divided by $T$, which cancels the entropy change of the bath. The total production rate is $-\frac1T\sum\chi_kC_k$. Symmetrizing the unexpanded collision term gives

$$-\sum_k\chi_kC_k=\frac12\sum_{kk'}(1-f_k)(1-f_{k'})Q_{kk'}(\chi_k-\chi_{k'})(e^{\beta\chi_k}-e^{\beta\chi_{k'}})\ge0,$$

since the last two factors have the same sign. To leading order this is $\langle\Phi,L\Phi\rangle$, which is therefore $T$ times the entropy production.

**Q:** Show me numbers, starting with the driving term.

**A:** Take a square lattice, $\varepsilon=-2t(\cos k_xa+\cos k_ya)$, with $t=0.1$ eV, $a=0.4$ nm, $\mu=-0.2$ eV and $T=300$ K, so $kT=0.02585$ eV. Apply $\partial_x\bar\mu=-10^{-7}$ eV/nm and $\partial_xT=10^{-3}$ K/nm. The state $k_xa=1.2$, $k_ya=0.5$ has $\varepsilon-\mu=-0.0480$ eV, $v_x=0.1133$ nm/fs and $f_0=0.865$. Hence $w=0.865\times0.135/0.02585\approx4.52$ eV$^{-1}$, and

$$X_{\bar\mu}=4.52\times0.1133\times10^{-7}=5.12\times10^{-8}\ \text{fs}^{-1},$$

$$X_T=4.52\times0.1133\times\frac{0.0480}{300}\times10^{-3}=8.19\times10^{-8}\ \text{fs}^{-1}.$$

The total is $1.33\times10^{-7}$ fs$^{-1}$. The state lies below $\mu$, so the temperature gradient drives it toward the hot side, here along the electrochemical force.

For the collisions, use a continuous vibrational bath on an $N\times N$ grid with $N=31$:

$$W_{kk'}=\frac{\Gamma}{N^2}\left[1+\frac c2(\cos\theta_x+\cos\theta_y)\right]\frac{\beta\Delta}{e^{\beta\Delta}-1}e^{-(\Delta/\Delta_c)^2}.$$

Here $\boldsymbol\theta=(\mathbf k'-\mathbf k)a$, $\Delta=\varepsilon_{k'}-\varepsilon_k$, $\Gamma=0.1$ fs$^{-1}$, $c=0.8$ and $\Delta_c=0.05$ eV. Reversing $\Delta$ multiplies the rate by $e^{\beta\Delta}$, as detailed balance requires. There is one zero decay rate; the others run from 0.0022 to 0.0232 fs$^{-1}$.

**Q:** Is a semiclassical description justified at such rates?

**A:** Moderately. Define the out-scattering rate of $\delta f_k$ as $\gamma_k=\beta\sum_{k'}P_{kk'}/w_k$. Since $1/[f_0(1-f_0)]=1/f_0+1/(1-f_0)$ and $P$ is symmetric, $\gamma_k=\sum_{k'}[W_{kk'}(1-f_{0k'})+W_{k'k}f_{0k'}]$: an extra electron in $k$ both leaves and blocks arrivals. Its mean, weighted with $w$, is 0.0104 fs$^{-1}$. Times $\hbar$ this is 0.0069 eV, about a quarter of $kT$. The numbers illustrate the equation; quantum corrections to it are left out.

The linearization itself can be checked by solving the nonlinear steady state in a uniform field. At a force of $5\times10^{-5}$ eV/nm, the part missed by the linear solution is 3.3% of $\delta f$ in norm. Halving the force divides the missed part by 4.00, as a second-order term should.

**Q:** And what does the symmetry of $L$ give for transport?

**A:** Along $x$, define $D_0=wv_x$ and $D_1=wv_x(\varepsilon-\mu)$, with forces $F_0=-\partial_x\bar\mu$ and $F_1=-\partial_xT/T$. Then $X=D_0F_0+D_1F_1$. With spin factor 2 and area $A=N^2a^2$, the particle and heat currents are

$$j_N=\frac2A\sum_kv_xw\Phi,\qquad j_Q=\frac2A\sum_kv_x(\varepsilon-\mu)w\Phi .$$

Inserting $\Phi=L^{-1}X$, with the constant projected out, gives

$$j_a=\sum_bK_{ab}F_b,\qquad K_{ab}=\frac2A\langle D_a,L^{-1}D_b\rangle ,$$

where $a=0$ stands for $N$ and $a=1$ for $Q$. Symmetry of $L$ gives $K_{01}=K_{10}$, the Onsager relation. The program finds 0.1228 fs$^{-1}$ for both.

The field that drives charge is $\mathcal E=-\partial_x\bar\mu/q$, so $\sigma=e^2K_{00}$. With $K_{00}=15.27$ (eV fs)$^{-1}$ and $e^2/(\text{eV fs})=1.602\times10^{-4}$ S, the sheet conductivity is 2.45 mS. Setting $j_N=0$ gives $\mathcal E=S\,\partial_xT$ with

$$S=\frac{K_{01}}{qTK_{00}}=-\frac{0.1228}{300\times15.27}\ \text{V/K}\approx-27\ \mu\text{V/K}.$$

A $41\times41$ grid changes both by less than 0.1%.

For the stated gradients, $j_N=1.118\times10^{-6}$ (nm fs)$^{-1}$ and $j_Q=-7.29\times10^{-8}$ eV/(nm fs). The dissipation is

$$\frac2A\langle\Phi,L\Phi\rangle=\frac2A\langle\Phi,X\rangle=j_NF_0+j_QF_1 .$$

With $F_1=-3.33\times10^{-6}$ nm$^{-1}$ this is $(1.12+2.43)\times10^{-13}$ eV/(nm$^2$ fs), or 56.9 W/m$^2$. The double sum over collisions gives the same value.

**Q:** Could I skip the inversion and divide $X$ by the out-scattering rate?

**A:** Setting $\delta f_k=X_k/\gamma_k$ drops the scattering-in term, and here it gives 1.94 mS, 21% too low. For $\Phi$ odd in $k_x$, the part of the rate that survives the sum over $k'$ is proportional to $c\sin k_xa\,\sin k_x'a$. Electrons scattered in therefore carry current in the original direction, and dropping them loses current.

At $c=0$ nothing survives and the shortcut would be exact. Positivity offers a lower bound, which for the present $c=0.8$ is the closer estimate. Let $L\Phi_0=D_0$. The Cauchy–Schwarz inequality for the semidefinite form gives, for any trial $\psi$ with $\langle\psi,L\psi\rangle>0$,

$$\langle\psi,D_0\rangle^2=\langle\psi,L\Phi_0\rangle^2\le\langle\psi,L\psi\rangle\langle\Phi_0,L\Phi_0\rangle .$$

Since $\langle\Phi_0,L\Phi_0\rangle=\langle\Phi_0,D_0\rangle=AK_{00}/2$,

$$K_{00}\ge\frac2A\frac{\langle\psi,D_0\rangle^2}{\langle\psi,L\psi\rangle}.$$

A Fermi distribution displaced by a small $\delta k_x$ has $\delta f=-\delta k_x\,\partial_{k_x}f_0=w\hbar v_x\delta k_x$, which suggests $\psi=v_x$. The resulting lower bound on the conductivity is 2.42 mS, 1.3% below the full solution, and it needs no matrix inversion. The argument uses the symmetry of $L$ as well as its positivity, so it does not carry over to skew scattering.

## Table of computed values

```
hopping t = 0.1 eV, lattice constant a = 0.4 nm
mu = -0.2 eV, T = 300.0 K, kT = 0.025852 eV
bath: rate scale 0.1 1/fs, cutoff 0.05 eV
forward-scattering parameter = 0.8
grid = 31 x 31, check grid = 41 x 41
electron density = 2.3429 1/nm^2
grad mubar = -1.0e-07 eV/nm, grad T = 1.0e-03 K/nm
sample state: kx a = 1.2, ky a = 0.5
sample eps = -0.24799 eV, eps - mu = -0.04799 eV
sample v_x = 0.11328 nm/fs, f0 = 0.86486
sample -df0/deps = 4.52100 1/eV
sample X from grad mubar = 5.1214e-08 1/fs
sample X from grad T = 8.1923e-08 1/fs
sample X total = 1.3314e-07 1/fs
driving term, relative error = 6.2e-16
operator formula, relative error = 5.7e-16
asymmetry of L (acts on Phi) = 7.6e-17
asymmetry of Jacobian (acts on df) = 0.0660
smallest relaxation rate = -3.8e-17 1/fs
next relaxation rate = 0.002201 1/fs
largest relaxation rate = 0.023188 1/fs
thermally weighted exchange rate = 0.010425 1/fs
hbar times that rate = 0.006862 eV
bath at 330 K: asymmetry of L = 0.00339
bath at 330 K: relative |C[f0]| = 0.02313
force 5.0e-05 eV/nm: nonlinear part/df = 0.03321
force 2.5e-05 eV/nm: nonlinear part/df = 0.01661
nonlinear part, ratio on halving force = 3.9985
e-e: asymmetry of L = 3.3e-16
e-e: lowest/highest eigenvalue = -2.1e-16
e-e: momentum decay form/highest = 0.17848
skew: asymmetry of L = 0.1200
skew: lowest eigenvalue of sym. part = 4.0e-15
K00 = 15.270291 1/(eV fs)
K01 = 1.227555e-01 1/fs
K10 = 1.227555e-01 1/fs
K11 = 2.555811e-02 eV/fs
sheet conductivity = 2.44657 mS
sheet conductivity, check grid = 2.44676 mS
without scattering-in = 1.94209 mS
displaced-distribution bound = 2.41590 mS
Seebeck coefficient = -26.796 microV/K
Seebeck, check grid = -26.784 microV/K
particle current = 1.1178e-06 1/(nm fs)
heat current = -7.2918e-08 eV/(nm fs)
dissipation, currents x forces = 56.85242 W/m^2
dissipation, collision sum = 56.85242 W/m^2
```
